**Uniform carbon film on a Mo/Si mirror: piston, tilt and residual aberration**

A uniform film multiplies each reflected plane wave by F(θ) = R′/R, where R and R′ are the clean and coated reflection amplitudes and θ is the incidence angle; a constant F gives piston and a change of dose, while its variation over the pupil can aberrate the image. The program asserts that the layer recursion agrees with numerical integration of the wave equation for both polarizations, and that an interference formula of first order in the vacuum–film reflection amplitude, and the thin-film limit, agree with the full stack. A ray trace on a concave mirror asserts the path law 2d[√(n² − sin²θ) − cosθ], with d the film thickness and n its real index, and a constant path for a source at the centre of curvature. Further assertions cover the path-tilt estimate, the scaling with cone size, the image shift, the peak loss as phase variance, and a change of image width below 1%. For 2 nm of carbon at 13.5 nm wavelength, the output shows a piston of −74.5 pm but a residual of about 1.4 pm rms after piston, tilt and focus are removed. The image moves by 0.86 nm, against a width of 116 nm. The astigmatic thickness variation tested, of 0.4 nm amplitude, raises the residual to about 17 pm; the value depends on the sign of the variation. The finite pupil grid leaves errors of about 0.2 nm in the printed image widths and up to about 0.3% in the fitted rms values; its points stop just short of the cone edge, so the printed total OPD range is about 1% below that of the full cone. The optical constants are rounded model values, and the main example has no cap, roughness or interdiffusion.

## Program and output

```python
"""
Result under test: a uniform film on a mirror multiplies each plane wave
by F(theta) = r_coated / r_clean.  At one angle and polarization this is
piston and a change of dose only; aberration comes from the variation of
F with angle.
Symbols: theta incidence angle from the normal, k vacuum wavenumber,
q = k cos(theta), d film thickness, n = 1 - delta + i kappa film index,
R clean-mirror reflection amplitude, rho vacuum-film reflection amplitude,
OPD = arg(F)/k.  Time factor exp(-i omega t).  Lengths are in nm, except
in the ray trace, where the mirror radius is the unit of length.
Optical constants are rounded model values, typical of C on Mo/Si.
"""
import numpy as np
from scipy import constants
from scipy.integrate import solve_ivp
from scipy.optimize import brentq, minimize_scalar

WAVELENGTH = 13.5
N_CARBON = 0.96 + 0.007j
N_MO = 0.92 + 0.006j
N_SI = 0.999 + 0.002j
N_RU = 0.89 + 0.017j
BILAYERS = 40
MO_FRACTION = 0.4
CHIEF_DEG = 10.0
CONE_SINE = 0.06
FILM = 2.0
COS0 = np.cos(np.radians(CHIEF_DEG))
SIN0 = np.sin(np.radians(CHIEF_DEG))
K0 = 2 * np.pi / WAVELENGTH


def make_stack(period):
    pair = [(N_SI, (1 - MO_FRACTION) * period), (N_MO, MO_FRACTION * period)]
    return pair * BILAYERS


def wave_normal(index, cosine, k):
    return k * np.sqrt(index**2 - (1 - cosine**2) + 0j)


def weight_of(index, pol):
    return 1.0 if pol == "s" else index**2


def reflection(stack, cosine, wavelength=WAVELENGTH, pol="s"):
    """Layer recursion; layers listed from the top, silicon substrate."""
    k = 2 * np.pi / wavelength
    media = [(1.0, 0.0)] + stack + [(N_SI, 0.0)]
    r = 0.0
    q_low = wave_normal(N_SI, cosine, k)
    y_low = q_low / weight_of(N_SI, pol)
    for j in range(len(media) - 2, -1, -1):
        thickness_low = media[j + 1][1]
        q_up = wave_normal(media[j][0], cosine, k)
        y_up = q_up / weight_of(media[j][0], pol)
        interface = (y_up - y_low) / (y_up + y_low)
        below = r * np.exp(2j * q_low * thickness_low)
        r = (interface + below) / (1 + interface * below)
        q_low, y_low = q_up, y_up
    return r


def reflection_by_ode(stack, cosine, pol):
    """Integrate the wave equation upward from the substrate."""
    q_sub = wave_normal(N_SI, cosine, K0)
    state = np.array([1.0, -1j * q_sub / weight_of(N_SI, pol)], complex)
    for index, thickness in reversed(stack):
        w = weight_of(index, pol)
        q2 = K0**2 * (index**2 - 1 + cosine**2)
        sol = solve_ivp(lambda z, y: np.array([w * y[1], -q2 / w * y[0]]),
                        (0, thickness), state, method="DOP853",
                        rtol=1e-9, atol=1e-12)
        state = sol.y[:, -1]
    slope = state[1] / (1j * K0 * cosine)
    return (state[0] + slope) / (state[0] - slope)


def film_factor(stack, cosine, d, wavelength=WAVELENGTH, pol="s"):
    k = 2 * np.pi / wavelength
    clean = reflection(stack, cosine, wavelength, pol)
    coated = reflection([(N_CARBON, d)] + stack, cosine, wavelength, pol)
    return coated * np.exp(-2j * k * cosine * d) / clean, clean


# Tune the multilayer at the chief angle.
periods = np.arange(6.80, 7.301, 0.01)
period = periods[np.argmax([abs(reflection(make_stack(p), COS0))**2
                            for p in periods])]
STACK = make_stack(period)

# Wave equation against layer recursion, both polarizations.
ode_error = 0.0
for pol in ("s", "p"):
    for angle in (7.0, 13.0):
        c = np.cos(np.radians(angle))
        coated_stack = [(N_CARBON, FILM)] + STACK
        difference = (reflection_by_ode(coated_stack, c, pol)
                      - reflection(coated_stack, c, pol=pol))
        ode_error = max(ode_error, abs(difference))
assert ode_error < 1e-6

# First-order interference formula against the full stack.
angles = np.radians(np.linspace(5, 15, 21))
c = np.cos(angles)
for pol in ("s", "p"):
    full, R = film_factor(STACK, c, FILM, pol=pol)
    q_film = wave_normal(N_CARBON, c, K0)
    y_film = q_film / weight_of(N_CARBON, pol)
    rho = (K0 * c - y_film) / (K0 * c + y_film)
    beta = q_film * FILM
    series = np.exp(2j * (beta - K0 * c * FILM)) * (
        1 + rho / R * (np.exp(-2j * beta) - 1)
        + rho * R * (1 - np.exp(2j * beta)))
    # The omitted terms are second order in rho, with coefficient below 8.
    assert np.all(abs(full - series) < 8 * abs(rho)**2)
    if pol == "s":
        series_error = np.max(abs(full - series))
        rho_size = np.max(abs(rho))

# Thin-film limit against the full stack.
tiny = 1e-4
thin_full, R = film_factor(STACK, c, tiny)
thin_law = (1j * K0**2 * (N_CARBON**2 - 1) * tiny * (1 + R)**2
            / (2 * K0 * c * R))
assert np.max(abs((thin_full - 1) / thin_law - 1)) < 1e-2


# Ray trace of a concentric film on a concave circular mirror of radius 1.
def distance_to_circle(point, direction, radius, side):
    b = point @ direction
    return -b + side * np.sqrt(b * b - point @ point + radius**2)


def refract(direction, normal, n_from, n_to):
    tangent = (direction - (direction @ normal) * normal) * n_from / n_to
    return tangent + np.sqrt(1 - tangent @ tangent) * normal


def mirror_bounce(direction, point):
    normal = point / np.linalg.norm(point)
    return direction - 2 * (direction @ normal) * normal


def traced_opd(source, direction, d, n):
    t = distance_to_circle(source, direction, 1.0, 1)
    clean_hit = source + t * direction
    clean_out = mirror_bounce(direction, clean_hit)
    observer = clean_hit + 0.5 * clean_out
    clean_path = t + 0.5
    cosine = direction @ clean_hit
    t = distance_to_circle(source, direction, 1 - d, 1)
    entry = source + t * direction
    path = t
    inside = refract(direction, entry / np.linalg.norm(entry), 1, n)
    t = distance_to_circle(entry, inside, 1.0, 1)
    bottom = entry + t * inside
    path += n * t
    inside = mirror_bounce(inside, bottom)
    t = distance_to_circle(bottom, inside, 1 - d, -1)
    leave = bottom + t * inside
    path += n * t
    out = refract(inside, -leave / np.linalg.norm(leave), n, 1)
    path += out @ (observer - leave)
    return path - clean_path, cosine


ray_d, ray_n = 1e-6, N_CARBON.real
ray_spread = []
for source_y in (0.0, -0.6):
    opds, predicted = [], []
    for a in np.linspace(-0.6, 0.6, 13):
        value, cosine = traced_opd(np.array([0.0, source_y]),
                                   np.array([np.sin(a), np.cos(a)]),
                                   ray_d, ray_n)
        opds.append(value)
        predicted.append(2 * ray_d * (np.sqrt(ray_n**2 - 1 + cosine**2)
                                      - cosine))
    opds, predicted = np.array(opds), np.array(predicted)
    # Curvature corrections are of relative order d / radius / delta.
    assert np.max(abs(opds / predicted - 1)) < 2e-4
    ray_spread.append(np.ptp(opds) / abs(np.mean(opds)))
assert ray_spread[0] < 1e-6
assert ray_spread[1] > 1e-2

# Pupil points in a unit disc.
axis = (np.arange(81) - 40) / 40.5
gx, gy = np.meshgrid(axis, axis)
inside_disc = gx**2 + gy**2 <= 1
UX, UY = gx[inside_disc], gy[inside_disc]


def pupil_cosine(cone):
    return (COS0 * np.sqrt(1 - cone**2 * (UX**2 + UY**2))
            + SIN0 * cone * UX)


def fitted_rms(values, weights, terms):
    """Weighted rms after removing piston (1), tilt (3), focus (4 terms)."""
    basis = np.column_stack([np.ones_like(UX), UX, UY, UX**2 + UY**2])
    basis = basis[:, :terms]
    root = np.sqrt(weights)
    coefficients = np.linalg.lstsq(basis * root[:, None], values * root,
                                   rcond=None)[0]
    rest = values - basis @ coefficients
    return np.sqrt(np.average(rest**2, weights=weights)), coefficients


def analyse(d=FILM, cone=CONE_SINE, wavelength=WAVELENGTH, pol="s",
            stack=STACK):
    cosine = pupil_cosine(cone)
    factor, clean = film_factor(stack, cosine, d, wavelength, pol)
    opd = np.angle(factor) * wavelength / (2 * np.pi)
    weights = abs(clean * factor)
    rms1, _ = fitted_rms(opd, weights, 1)
    rms3, coefficients = fitted_rms(opd, weights, 3)
    rms4, _ = fitted_rms(opd, weights, 4)
    return dict(factor=factor, clean=clean, opd=opd, weights=weights,
                piston=np.average(opd, weights=weights), rms1=rms1,
                rms3=rms3, rms4=rms4, shift=-coefficients[1] / cone,
                throughput=np.sum(weights**2) / np.sum(abs(clean)**2))


main = analyse()
cosine = pupil_cosine(CONE_SINE)
path_opd = 2 * FILM * np.real(np.sqrt(N_CARBON**2 - 1 + cosine**2) - cosine)
path_rms = np.std(path_opd)
path_rms_law = ((1 - N_CARBON.real) * FILM * SIN0 * CONE_SINE / COS0**2)
assert abs(path_rms / path_rms_law - 1) < 0.10

# Narrow-cone scaling: leading terms are linear, then quadratic.
wide, narrow = analyse(cone=0.01), analyse(cone=0.005)
ratio_piston_free = wide["rms1"] / narrow["rms1"]
ratio_tilt_free = wide["rms3"] / narrow["rms3"]
assert abs(ratio_piston_free / 2 - 1) < 0.05
assert abs(ratio_tilt_free / 4 - 1) < 0.05

# Direct image sums, with the clean-mirror phase compensated.
clean_pupil = abs(main["clean"])
film_pupil = clean_pupil * main["factor"]


def intensity(x, pupil):
    wave = np.exp(1j * K0 * CONE_SINE * UX * x)
    return abs(np.sum(pupil * wave))**2 / np.sum(abs(pupil))**2


def image_peak(pupil):
    found = minimize_scalar(lambda x: -intensity(x, pupil),
                            bounds=(-20, 20), method="bounded",
                            options={"xatol": 1e-7})
    return found.x, -found.fun


def image_width(pupil):
    center, height = image_peak(pupil)

    def half(x):
        return intensity(x, pupil) - height / 2
    return brentq(half, center, center + 180) - brentq(
        half, center - 180, center)


peak_x, peak_height = image_peak(film_pupil)
loss_fixed = 1 - intensity(0.0, film_pupil)
loss_shifted = 1 - peak_height
assert abs(loss_fixed / (K0 * main["rms1"])**2 - 1) < 0.02
assert abs(loss_shifted / (K0 * main["rms3"])**2 - 1) < 0.02
assert abs(peak_x - main["shift"]) < 0.02 * abs(main["shift"]) + 1e-4
clean_width, film_width = image_width(clean_pupil), image_width(film_pupil)
assert abs(film_width / clean_width - 1) < 0.01

# Size the effects omitted from the main example.
p_case = analyse(pol="p")
short = analyse(wavelength=0.99 * WAVELENGTH)
long = analyse(wavelength=1.01 * WAVELENGTH)
capped = analyse(stack=[(N_RU, 2.5)] + STACK)
uneven = analyse(d=FILM + 0.4 * (UX**2 - UY**2))
factor_s = film_factor(STACK, COS0, FILM)[0]
factor_p = film_factor(STACK, COS0, FILM, pol="p")[0]
retardance = np.angle(factor_p / factor_s) / K0

energy = (constants.h * constants.c
          / (WAVELENGTH * 1e-9 * constants.e))
incidence = np.degrees(np.arccos(cosine))
PM = 1000.0
print(f"wavelength: {WAVELENGTH:.1f} nm; photon energy: {energy:.2f} eV")
print(f"carbon index: {N_CARBON.real:.3f} + {N_CARBON.imag:.3f} i")
print(f"Mo index: {N_MO.real:.3f} + {N_MO.imag:.3f} i")
print(f"Si index: {N_SI.real:.3f} + {N_SI.imag:.3f} i")
print(f"bilayers: {BILAYERS}; Mo fraction: {MO_FRACTION:.1f}")
print(f"tuned period: {period:.2f} nm")
print(f"chief angle: {CHIEF_DEG:.1f} deg; cone sine: {CONE_SINE:.3f}")
print(f"pupil angles: {incidence.min():.2f} to {incidence.max():.2f} deg")
print(f"clean reflectance at chief: {abs(reflection(STACK, COS0))**2:.4f}")
print(f"clean reflectance, pupil minimum: {clean_pupil.min()**2:.4f}")
print(f"wave equation minus recursion, largest: {ode_error:.1e}")
print(f"vacuum-carbon amplitude, largest: {rho_size:.4f}")
print(f"first-order formula error, largest: {series_error:.1e}")
print(f"ray OPD relative spread, centre source: {ray_spread[0]:.1e}")
print(f"ray OPD relative spread, displaced: {ray_spread[1]:.4f}")
print(f"main film thickness: {FILM:.1f} nm")
print(f"relative throughput: {main['throughput']:.5f}")
print(f"film intensity factor, min: {np.min(abs(main['factor'])**2):.5f}")
print(f"film intensity factor, max: {np.max(abs(main['factor'])**2):.5f}")
print(f"piston OPD: {main['piston'] * PM:.3f} pm")
print(f"path-only mean OPD: {np.mean(path_opd) * PM:.3f} pm")
print(f"path-only OPD range: {np.ptp(path_opd) * PM:.3f} pm")
print(f"total OPD range: {np.ptp(main['opd']) * PM:.3f} pm")
print(f"path-only rms, computed: {path_rms * PM:.4f} pm")
print(f"path-only rms, tilt formula: {path_rms_law * PM:.4f} pm")
print(f"rms without piston: {main['rms1'] * PM:.4f} pm")
print(f"rms without piston, tilt: {main['rms3'] * PM:.4f} pm")
print(f"rms without piston, tilt, focus: {main['rms4'] * PM:.4f} pm")
print(f"image shift from tilt fit: {main['shift']:.5f} nm")
print(f"image shift from direct peak: {peak_x:.5f} nm")
print(f"clean image full width at half maximum: {clean_width:.4f} nm")
print(f"film image full width at half maximum: {film_width:.4f} nm")
print(f"peak loss at original point: {loss_fixed:.4e}")
print(f"peak loss at shifted peak: {loss_shifted:.4e}")
print(f"false loss from squared piston: {(K0 * main['piston'])**2:.4e}")
print(f"halved narrow cone, piston-free ratio: {ratio_piston_free:.4f}")
print(f"halved narrow cone, tilt-free ratio: {ratio_tilt_free:.4f}")
for d in (1.0, 4.0):
    case = analyse(d=d)
    print(f"film {d:.0f} nm: throughput {case['throughput']:.5f}")
    print(f"film {d:.0f} nm: piston {case['piston'] * PM:.3f} pm")
    print(f"film {d:.0f} nm: final rms {case['rms4'] * PM:.4f} pm")
print(f"p polarization final rms: {p_case['rms4'] * PM:.4f} pm")
print(f"film p-minus-s OPD at chief: {retardance * PM:.4f} pm")
print(f"wavelength -1%: final rms {short['rms4'] * PM:.4f} pm")
print(f"wavelength +1%: final rms {long['rms4'] * PM:.4f} pm")
print(f"wavelength -1%: image shift {short['shift']:.5f} nm")
print(f"wavelength +1%: image shift {long['shift']:.5f} nm")
print(f"2.5 nm Ru cap: final rms {capped['rms4'] * PM:.4f} pm")
print(f"0.4 nm uneven amplitude: final rms {uneven['rms4'] * PM:.4f} pm")
print("done: every assertion held")
```

Output:

```
wavelength: 13.5 nm; photon energy: 91.84 eV
carbon index: 0.960 + 0.007 i
Mo index: 0.920 + 0.006 i
Si index: 0.999 + 0.002 i
bilayers: 40; Mo fraction: 0.4
tuned period: 7.03 nm
chief angle: 10.0 deg; cone sine: 0.060
pupil angles: 6.60 to 13.41 deg
clean reflectance at chief: 0.7432
clean reflectance, pupil minimum: 0.6785
wave equation minus recursion, largest: 2.9e-09
vacuum-carbon amplitude, largest: 0.0223
first-order formula error, largest: 2.1e-03
ray OPD relative spread, centre source: 2.8e-09
ray OPD relative spread, displaced: 0.0641
main film thickness: 2.0 nm
relative throughput: 1.00310
film intensity factor, min: 1.00008
film intensity factor, max: 1.00459
piston OPD: -74.487 pm
path-only mean OPD: -162.728 pm
path-only OPD range: 3.559 pm
total OPD range: 99.586 pm
path-only rms, computed: 0.9041 pm
path-only rms, tilt formula: 0.8594 pm
rms without piston: 25.9541 pm
rms without piston, tilt: 2.1564 pm
rms without piston, tilt, focus: 1.3975 pm
image shift from tilt fit: 0.86362 nm
image shift from direct peak: 0.86362 nm
clean image full width at half maximum: 115.9637 nm
film image full width at half maximum: 115.9752 nm
peak loss at original point: 1.4591e-04
peak loss at shifted peak: 1.0073e-06
false loss from squared piston: 1.2018e-03
halved narrow cone, piston-free ratio: 1.9986
halved narrow cone, tilt-free ratio: 3.9987
film 1 nm: throughput 1.00255
film 1 nm: piston -11.622 pm
film 1 nm: final rms 1.5607 pm
film 4 nm: throughput 0.96900
film 4 nm: piston -355.431 pm
film 4 nm: final rms 2.2816 pm
p polarization final rms: 1.7735 pm
film p-minus-s OPD at chief: -2.6918 pm
wavelength -1%: final rms 0.9185 pm
wavelength +1%: final rms 2.5879 pm
wavelength -1%: image shift 1.02194 nm
wavelength +1%: image shift 0.58278 nm
2.5 nm Ru cap: final rms 3.1261 pm
0.4 nm uneven amplitude: final rms 16.8512 pm
done: every assertion held
```
